**Charged-particle heating of a floating wall in argon**

The program evaluates q = G[2Te + Te/2 + (Te/2) ln(M/(2πm)) + E_iz], where G is the ion flux, Te the electron temperature as an energy, M and m the ion and electron masses, and E_iz the ionization energy. For G = 1e20 m⁻² s⁻¹, Te = 3 eV and E_iz = 15.8 eV the output gives about 598 W/m², of which 253 W/m² is recombination energy. It asserts that the floating drop and the electron energy at the wall agree with velocity quadrature, and that energy counted at the sheath edge equals energy counted at the wall. It also asserts that the squared sheath field turns negative for ions at 0.95 of the Bohm speed but not at 1.00 or 1.05 of it, and that the integrated sheath equations reproduce the ion landing energy. Frozen-core CCSD gives an argon ionization energy of 15.650 eV in the larger basis; the program asserts that this lies within 0.25 eV of the input and that the basis shift is below 0.25 eV. Some neglected effects are estimated from rough inputs, for a steady sheath voltage, and printed, not asserted. The largest of these are excitation light and metastable atoms, up to about +580 W/m² for those inputs, and a depleted electron tail, about −80 W/m².

## Numerical verification

```python
"""Heat carried by charged particles to a floating, fully absorbing wall.

Result under test, for singly charged cold ions and Maxwellian electrons:
    q = G * (2*Te + Te/2 + (Te/2)*ln(M/(2*pi*m)) + E_iz)
G: ion flux; Te: electron temperature as an energy; M, m: ion and electron
mass; E_iz: ionization energy released when ion and electron recombine.
Scaled quantities: potential drops in Te/e, ion speed in sqrt(Te/M),
electron speed in sqrt(Te/m), length in Debye lengths at the sheath edge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf
from pyscf import gto, scf, cc

# Inputs
ion_flux = 1e20            # m^-2 s^-1
Te = 3.0                   # eV
E_iz = 15.8                # eV, rounded
argon_mass_u = 39.95
M = argon_mass_u * const.atomic_mass
m = const.m_e
e = const.e
watts_per_eV = ion_flux * e  # W/m^2 for each eV per ion

# Derived formulas
drop = 0.5 * np.log(M / (2 * np.pi * m))
sheath_energy = Te * drop
entry_energy = Te / 2
electron_energy = 2 * Te
total_energy = electron_energy + entry_energy + sheath_energy + E_iz
heat = watts_per_eV * total_energy


# Electron flux and energy from the velocity distribution at the sheath edge
def normal_maxwellian(w):
    return np.exp(-w * w / 2) / np.sqrt(2 * np.pi)


def electron_flux(barrier):
    w_min = np.sqrt(2 * barrier)
    return quad(lambda w: w * normal_maxwellian(w), w_min, w_min + 12,
                epsabs=1e-14, epsrel=1e-10)[0]


ion_speed_scaled = np.sqrt(m / M)
drop_numeric = brentq(lambda b: electron_flux(b) - ion_speed_scaled, 0.1, 12)
assert abs(drop_numeric - drop) < 1e-6

w_min = np.sqrt(2 * drop_numeric)
edge_normal = quad(lambda w: w**3 / 2 * normal_maxwellian(w), w_min,
                   w_min + 12, epsabs=1e-14, epsrel=1e-10)[0]
edge_normal /= electron_flux(drop_numeric)
transverse = quad(lambda r: r**3 / 2 * np.exp(-r * r / 2), 0, 12)[0]
wall_electron_numeric = Te * (edge_normal - drop_numeric + transverse)
assert abs(wall_electron_numeric - electron_energy) < 1e-5

# Energy counted at the sheath edge must equal energy counted at the wall
edge_total = Te * (edge_normal + transverse) + Te / 2 + E_iz
assert abs(edge_total - total_energy) < 1e-5


# Bohm limit: squared field in the sheath must not be negative
def half_field_squared(chi, speed):
    return (speed**2 * (np.sqrt(1 + 2 * chi / speed**2) - 1)
            + np.exp(-chi) - 1)


chi_grid = np.linspace(0.01, drop, 2000)
slow_min = half_field_squared(chi_grid, 0.95).min()
bohm_min = half_field_squared(chi_grid, 1.00).min()
fast_min = half_field_squared(chi_grid, 1.05).min()
assert slow_min < 0 < bohm_min < fast_min


# Poisson equation and ion momentum equation integrated through the sheath;
# the width found depends on the small field assumed at the sheath edge
def sheath_equations(x, y):
    chi, field, speed = y
    return [field, 1 / speed - np.exp(-chi), field / speed]


def reaches_wall(x, y):
    return y[0] - drop


def leaves_edge(x, y):
    return y[0] - 0.1


reaches_wall.terminal = True
sheath = solve_ivp(sheath_equations, (0, 500), [0.0, 0.01, 1.0],
                   events=(reaches_wall, leaves_edge), rtol=1e-9, atol=1e-11)
assert len(sheath.t_events[0]) == 1 and len(sheath.t_events[1]) == 1
landing_energy_numeric = Te * sheath.y_events[0][0][2]**2 / 2
assert abs(landing_energy_numeric - entry_energy - sheath_energy) < 1e-4
width_scaled = sheath.t_events[0][0] - sheath.t_events[1][0]


# Ionization energy of the free argon atom, frozen-core CCSD
def coupled_cluster_energy(basis, charge):
    atom = gto.M(atom="Ar 0 0 0", basis=basis, charge=charge, spin=charge,
                 verbose=0)
    mean_field = scf.UHF(atom).run()
    assert mean_field.converged
    correlated = cc.UCCSD(mean_field, frozen=5).run()
    assert correlated.converged
    return correlated.e_tot


hartree_eV = const.physical_constants["Hartree energy in eV"][0]
ionization = {}
for basis in ("cc-pvtz", "cc-pvqz"):
    ionization[basis] = hartree_eV * (coupled_cluster_energy(basis, 1)
                                      - coupled_cluster_energy(basis, 0))
basis_shift = ionization["cc-pvqz"] - ionization["cc-pvtz"]
# 0.25 eV allows for finite basis and missing triple excitations;
# it moves the heat by only 4 W/m^2
assert abs(basis_shift) < 0.25
assert abs(ionization["cc-pvqz"] - E_iz) < 0.25

assert 590 < heat < 600

# Neglected effects, as changes in energy per ion (eV); rough inputs
excitations_per_ion = 3.0
excitation_energy = 12.0
light_change = excitations_per_ion * excitation_energy

tail_start, tail_temperature = 11.5, 2.0   # eV


def depleted_distribution(energy):
    if energy < tail_start:
        return np.exp(-energy / Te)
    return np.exp(-tail_start / Te - (energy - tail_start) / tail_temperature)


def wall_moment(distribution, barrier, power):
    return quad(lambda k: k**power * distribution(barrier + k), 0, 80,
                epsabs=1e-13, epsrel=1e-9, limit=200)[0]


full_barrier = sheath_energy + entry_energy
full_flux = wall_moment(lambda x: np.exp(-x / Te), full_barrier, 1)
tail_barrier = brentq(lambda b: wall_moment(depleted_distribution, b, 1)
                      - full_flux, tail_start, full_barrier + 1)
tail_electron = (wall_moment(depleted_distribution, tail_barrier, 2)
                 / wall_moment(depleted_distribution, tail_barrier, 1))
tail_change = tail_barrier + tail_electron - full_barrier - electron_energy

reflected_fraction = 0.1
reflection_change = -reflected_fraction * full_barrier

# Secondaries are given their greatest possible energy, which makes this change
# a lower bound; slow secondaries would raise the heat instead
secondary_yield, work_function = 0.1, 4.5
secondary_change = (-Te * np.log(1 + secondary_yield)
                    + secondary_yield * electron_energy
                    - secondary_yield * (E_iz - 2 * work_function))

# Ions born at rest along an ionizing fluid presheath, potential ln(1+u^2);
# a rough estimate that leaves out ion collisions in the presheath
birth_mean = 2 * quad(lambda u: u / (1 + u * u) * 2 * u / (1 + u * u), 0, 1)[0]
birth_change = Te * (birth_mean - 0.5)


# Fast electrons absorbed by the wall are missing from the returning half
def modified_bohm_squared(b):
    return 1 / (1 + np.exp(-b) / (np.sqrt(np.pi * b) * (1 + erf(np.sqrt(b)))))


def truncated_balance(b):
    edge_density = (1 + erf(np.sqrt(b))) / 2
    return (np.exp(-b) / np.sqrt(2 * np.pi) / edge_density
            - ion_speed_scaled * np.sqrt(modified_bohm_squared(b)))


truncated_drop = brentq(truncated_balance, 1, 10)
truncation_change = Te * (truncated_drop - drop
                          + modified_bohm_squared(truncated_drop) / 2 - 0.5)

gas_temperature, pressure_mTorr, cross_section = 300.0, 5.0, 1e-18
thermal_change = -2 * const.k * gas_temperature / e
gas_density = (pressure_mTorr * 1e-3 * const.torr
               / (const.k * gas_temperature))
free_path = 1 / (gas_density * cross_section)
bohm_speed = np.sqrt(Te * e / M)
edge_density = ion_flux / bohm_speed
debye_length = np.sqrt(const.epsilon_0 * Te / (e * edge_density))
sheath_width = width_scaled * debye_length

print(f"Ion flux: {ion_flux:.1e} m^-2 s^-1")
print(f"Electron temperature: {Te:.1f} eV")
print(f"Argon mass: {argon_mass_u:.2f} u")
print(f"Mass ratio M/m: {M / m:.0f}")
print(f"Bohm speed: {bohm_speed:.0f} m/s")
print(f"Sheath-edge density: {edge_density:.2e} m^-3")
print(f"Floating drop eV/Te, formula: {drop:.4f}")
print(f"Floating drop eV/Te, quadrature root: {drop_numeric:.4f}")
print(f"Least half squared field, speed 0.95 uB: {slow_min:.2e} (scaled)")
print(f"Least half squared field, speed 1.00 uB: {bohm_min:.2e} (scaled)")
print(f"Electron energy at wall, formula: {electron_energy:.3f} eV")
print(f"Electron energy at wall, quadrature: {wall_electron_numeric:.3f} eV")
print(f"Ion entry energy: {entry_energy:.3f} eV")
print(f"Ion energy gained in sheath: {sheath_energy:.3f} eV")
print(f"Ion landing energy, formula: {full_barrier:.3f} eV")
print(f"Ion landing energy, integrated: {landing_energy_numeric:.3f} eV")
print(f"Ionization energy used: {E_iz:.1f} eV")
print(f"CCSD ionization, cc-pVTZ: {ionization['cc-pvtz']:.3f} eV")
print(f"CCSD ionization, cc-pVQZ: {ionization['cc-pvqz']:.3f} eV")
print(f"Basis shift: {basis_shift:.3f} eV")
print(f"Total energy per ion, at wall: {total_energy:.2f} eV")
print(f"Total energy per ion, at sheath edge: {edge_total:.2f} eV")
print(f"Heat per eV per ion: {watts_per_eV:.3f} W/m^2")
print(f"Heat from electrons: {watts_per_eV * electron_energy:.1f} W/m^2")
print(f"Heat from ion motion: {watts_per_eV * full_barrier:.1f} W/m^2")
print(f"Heat from recombination: {watts_per_eV * E_iz:.1f} W/m^2")
print(f"TOTAL HEAT: {heat:.1f} W/m^2 = {heat * 1e-4:.4f} W/cm^2")
print(f"Heat without recombination: {heat - watts_per_eV * E_iz:.1f} W/m^2")
print(f"Rough excitations per ion: {excitations_per_ion:.0f}, "
      f"each {excitation_energy:.0f} eV")
print(f"Rough tail: above {tail_start:.1f} eV at {tail_temperature:.1f} eV")
print(f"Rough reflected ion energy fraction: {reflected_fraction:.1f}")
print(f"Rough secondary yield: {secondary_yield:.1f}; "
      f"work function: {work_function:.1f} eV")
for label, change in (("light and metastables, all to wall", light_change),
                      ("depleted electron tail", tail_change),
                      ("ion energy reflection", reflection_change),
                      ("secondary electrons", secondary_change),
                      ("ion birth along presheath", birth_change),
                      ("missing returning electrons", truncation_change),
                      ("thermal energy of leaving atoms", thermal_change)):
    print(f"Change, {label}: {change:+.3f} eV per ion, "
          f"{watts_per_eV * change:+.1f} W/m^2")
print(f"Rough gas pressure: {pressure_mTorr:.0f} mTorr; "
      f"gas and wall temperature: {gas_temperature:.0f} K")
print(f"Rough ion-atom cross section: {cross_section:.0e} m^2")
print(f"Debye length at sheath edge: {debye_length * 1e3:.4f} mm")
print(f"Sheath width from drop 0.1 Te/e to wall: {sheath_width * 1e3:.3f} mm")
print(f"Ion free path: {free_path * 1e3:.2f} mm")
print(f"Sheath width / ion free path: {sheath_width / free_path:.3f}")
print("all good")
```

It prints:

```
Ion flux: 1.0e+20 m^-2 s^-1
Electron temperature: 3.0 eV
Argon mass: 39.95 u
Mass ratio M/m: 72824
Bohm speed: 2692 m/s
Sheath-edge density: 3.72e+16 m^-3
Floating drop eV/Te, formula: 4.6790
Floating drop eV/Te, quadrature root: 4.6790
Least half squared field, speed 0.95 uB: -1.63e-04 (scaled)
Least half squared field, speed 1.00 uB: 3.28e-07 (scaled)
Electron energy at wall, formula: 6.000 eV
Electron energy at wall, quadrature: 6.000 eV
Ion entry energy: 1.500 eV
Ion energy gained in sheath: 14.037 eV
Ion landing energy, formula: 15.537 eV
Ion landing energy, integrated: 15.537 eV
Ionization energy used: 15.8 eV
CCSD ionization, cc-pVTZ: 15.504 eV
CCSD ionization, cc-pVQZ: 15.650 eV
Basis shift: 0.146 eV
Total energy per ion, at wall: 37.34 eV
Total energy per ion, at sheath edge: 37.34 eV
Heat per eV per ion: 16.022 W/m^2
Heat from electrons: 96.1 W/m^2
Heat from ion motion: 248.9 W/m^2
Heat from recombination: 253.1 W/m^2
TOTAL HEAT: 598.2 W/m^2 = 0.0598 W/cm^2
Heat without recombination: 345.1 W/m^2
Rough excitations per ion: 3, each 12 eV
Rough tail: above 11.5 eV at 2.0 eV
Rough reflected ion energy fraction: 0.1
Rough secondary yield: 0.1; work function: 4.5 eV
Change, light and metastables, all to wall: +36.000 eV per ion, +576.8 W/m^2
Change, depleted electron tail: -4.967 eV per ion, -79.6 W/m^2
Change, ion energy reflection: -1.554 eV per ion, -24.9 W/m^2
Change, secondary electrons: -0.366 eV per ion, -5.9 W/m^2
Change, ion birth along presheath: +0.212 eV per ion, +3.4 W/m^2
Change, missing returning electrons: +0.003 eV per ion, +0.1 W/m^2
Change, thermal energy of leaving atoms: -0.052 eV per ion, -0.8 W/m^2
Rough gas pressure: 5 mTorr; gas and wall temperature: 300 K
Rough ion-atom cross section: 1e-18 m^2
Debye length at sheath edge: 0.0668 mm
Sheath width from drop 0.1 Te/e to wall: 0.692 mm
Ion free path: 6.21 mm
Sheath width / ion free path: 0.111
all good
```
